\section*{Stability of Crack Growth in End-Notched Flexure at Fixed Displacement}

\section{Problem}

Two identical elastic strips are bonded face to face to form a bar of width $b$ and total height $2h$. The bar rests on two supports a distance $2L$ apart and is pressed down at midspan by a force $P$. The bond is missing over a length $a$ measured inward from the left support. This is the end-notched flexure specimen, which drives an interface crack by sliding rather than by opening.

Assume that the strips are slender and linear elastic with Young's modulus $E$, that the bond ahead of the crack is rigid, and that the crack faces touch without friction. Material outside the supports is ignored. The crack grows when the energy release rate $G$, the energy released per unit of new crack area, reaches a constant toughness $G_c$. The testing machine imposes the midspan displacement $\Delta$. Growth is called stable if $dG/da<0$ at fixed $\Delta$, so that an advance of the crack removes its own driving force.

\begin{enumerate}
\item Find the compliance $C=\Delta/P$ for $a\le L$.
\item Find $G$ in terms of $P$ and $a$.
\item For which $a\le L$ is growth stable at fixed $\Delta$? What changes if $P$ is held fixed instead?
\item Does the answer survive when the crack passes midspan?
\item Two GaN strips joined by a thin polymer layer serve as a model of a bonded chip. Take $E=300$~GPa and $G_c=5$~J/m$^2$ (rough values), $h=0.4$~mm, $b=5$~mm, $L=10$~mm and a starting crack $a_0=5$~mm. The displacement is raised slowly. When does the crack start, and what does it do next?
\end{enumerate}

\section{Hints}

\begin{enumerate}
\item Strips that slide freely bend as two separate beams. Compare their joint bending stiffness with that of one beam of double height, then equate the stored bending energy to $CP^2/2$.
\item At fixed $\Delta$ the machine does no work, so the energy released comes from the stored energy $\Delta^2/(2C)$.
\item Eliminate $P$ before differentiating. The logarithmic derivative of $G$ is short.
\item Split the energy integral again, with the crack tip to the right of the load.
\item Find the displacement needed to start a crack of length $a$, and ask which other crack length needs the same displacement.
\end{enumerate}

\section{Solution}

\subsection{Compliance}

Where the strips are bonded, the section is one rectangle of height $2h$, with bending stiffness
\begin{equation}
B_{\rm b}=E\,\frac{b(2h)^3}{12}=\frac{2Ebh^3}{3}.
\end{equation}
Along the crack, contact gives both strips the same deflection, so each carries half the moment. They slide freely and their left ends are free, so they carry no axial force. Their joint stiffness is
\begin{equation}
B_{\rm c}=2E\,\frac{bh^3}{12}=\frac{Ebh^3}{6}=\frac{B_{\rm b}}{4}.
\end{equation}

Each support carries $P/2$. With $x$ measured from the left support, the moment is $M=Px/2$ for $x\le L$ and $M=P(2L-x)/2$ beyond. The stored energy $\int M^2/(2B)\,dx$ equals $CP^2/2$, hence $C=\int (M/P)^2/B\,dx$. The three parts of the bar give
\begin{align}
\int_0^a \frac{x^2}{4}\,\frac{6}{Ebh^3}\,dx&=\frac{a^3}{2Ebh^3},\\
\int_a^L \frac{x^2}{4}\,\frac{3}{2Ebh^3}\,dx&=\frac{L^3-a^3}{8Ebh^3},\\
\int_L^{2L}\frac{(2L-x)^2}{4}\,\frac{3}{2Ebh^3}\,dx&=\frac{L^3}{8Ebh^3}.
\end{align}
Over the common denominator the numerators are $4a^3$, $L^3-a^3$ and $L^3$, so
\begin{equation}
C=\frac{2L^3+3a^3}{D},\qquad D=8Ebh^3,\qquad a\le L.
\label{C}
\end{equation}

\subsection{Energy release rate}

At fixed $\Delta$ the stored energy is $U=\Delta^2/(2C)$, and the crack area grows by $b\,da$. Therefore
\begin{equation}
G=-\frac1b\frac{dU}{da}=\frac{\Delta^2}{2bC^2}\frac{dC}{da}=\frac{P^2}{2b}\frac{dC}{da}.
\label{Gdef}
\end{equation}
At fixed load the result is the same: the load does work $P^2\,dC$, half of which is stored and half released. With $dC/da=9a^2/D$,
\begin{equation}
G=\frac{9P^2a^2}{16Eb^2h^3}.
\label{G}
\end{equation}

\subsection{Stability}

At fixed load, (\ref{G}) rises with $a$ all the way to midspan, so growth there is unstable. At fixed displacement $P=\Delta/C$ falls as the bar softens. Write $S=2L^3+3a^3$. Then
\begin{equation}
G=\frac{\Delta^2}{2b}\,\frac{9a^2}{D}\,\frac{D^2}{S^2}=\frac{9D\Delta^2}{2b}\,\frac{a^2}{S^2}.
\end{equation}
Since $dS/da=9a^2$,
\begin{equation}
\frac1G\frac{dG}{da}=\frac2a-\frac{18a^2}{S}=\frac{2(S-9a^3)}{aS}=\frac{4(L^3-3a^3)}{aS}.
\end{equation}
The denominator is positive, so the sign is that of $L^3-3a^3$. Growth is stable when
\begin{equation}
a>a_*=\frac{L}{3^{1/3}}\approx0.693\,L,
\label{star}
\end{equation}
and unstable for shorter cracks.

The two terms in the derivative compete. A longer crack puts its tip under a larger moment for a given load, but it also lowers the load. The second effect wins once $3a^3>L^3$, which is when the crack has raised the compliance by more than half of its uncracked value $2L^3/D$. Neither $E$, $b$, $h$ nor $G_c$ enters the threshold.

A finite-element model with separate strip bending, strip stretching and interface slip, and a very stiff bond, puts the maximum of $G$ at $0.6936\,L$; the small excess over $3^{-1/3}=0.6934$ comes from the difference step of $0.03L$ used to locate the maximum, which gives the same figure when applied to (\ref{C}). Its compliance differs from the formulas by less than one part in $10^4$ at six crack lengths from $0.2L$ to $1.6L$. It shares the slender-strip assumption, so it tests the mechanics of sliding and bonding but not that assumption.

\subsection{A crack past midspan}

Let $r=2L-a$ be the bonded length left when $L\le a<2L$. The cracked parts to the left and right of the load and the bonded remainder contribute
\begin{equation}
C=\frac{L^3}{2Ebh^3}+\frac{L^3-r^3}{2Ebh^3}+\frac{r^3}{8Ebh^3}=\frac{8L^3-3r^3}{D}.
\end{equation}
At $a=L$ this and (\ref{C}) both give $5L^3/D$. Because $dr/da=-1$, the slope is $dC/da=9r^2/D$, which decreases as the crack grows. Then $G$ in (\ref{Gdef}) falls at fixed load, and falls faster at fixed displacement because $C$ also rises. Condition (\ref{star}) therefore holds up to the far support. Past midspan the tip moves towards a support, where the moment vanishes.

\subsection{The GaN strips}

Setting $G=G_c$ in (\ref{G}) gives the load at which the crack starts,
\begin{equation}
P_0=\frac{4b}{3a_0}\sqrt{Eh^3G_c}.
\end{equation}
Here $Eh^3G_c=(3\times10^{11})(6.4\times10^{-11})(5)~\mathrm{N^2}=96~\mathrm{N^2}$, so $P_0=\tfrac43\times9.80~\mathrm N=13.1$~N. The compliance is
\begin{equation}
C(a_0)=\frac{(2000+375)\times10^{-9}~\mathrm{m^3}}{0.768~\mathrm{N\,m^2}}=3.09~\mathrm{\mu m/N},
\end{equation}
and the crack starts at $\Delta_0=P_0C(a_0)=40.4~\mu$m. This is $0.4\%$ of the half-span, so linear beam theory is adequate.

For a general length the starting displacement is
\begin{equation}
\Delta_c(a)\propto\frac{2L^3+3a^3}{a}=\frac{2L^3}{a}+3a^2.
\label{dc}
\end{equation}
Its derivative $-2L^3/a^2+6a$ vanishes at $a_*=6.93$~mm, where $\Delta_c$ has its least value, $36.8~\mu$m. The 5~mm crack lies on the falling branch: as it grows it needs less displacement than it already has, and it jumps. With $\Delta$ held at $40.4~\mu$m, $G$ climbs from 5.00 to 6.03~J/m$^2$ at $a_*$ and then declines.

It returns to $G_c$ at the length $a_1$ for which (\ref{dc}) has the same value as at $a_0$:
\begin{equation}
2L^3\,\frac{a_1-a_0}{a_0a_1}=3(a_1-a_0)(a_1+a_0).
\end{equation}
Dividing by $a_1-a_0$ and multiplying by $a_1/3$ gives $a_1^2+a_0a_1-2L^3/(3a_0)=0$, whose positive root is
\begin{equation}
a_1=\frac12\left(-a_0+\sqrt{a_0^2+\frac{8L^3}{3a_0}}\right)=\frac{-5+\sqrt{25+533.3}}{2}~\mathrm{mm}=9.3~\mathrm{mm}.
\end{equation}
The static load there is 7.0~N.

The crack need not stop at $a_1$. Between $a_0$ and $a_1$ the bar releases $14~\mu$J more than fracture consumes, and some of this may be kinetic energy that drives the crack on. For a given $a$ and $\Delta$ the static shape has the least elastic energy, and the machine does no work, so the final length cannot exceed the $a_2$ defined by
\begin{equation}
\frac{\Delta_0^2}{2}\left[\frac1{C(a_0)}-\frac1{C(a_2)}\right]=bG_c(a_2-a_0).
\end{equation}
With the compliance for a tip past midspan this gives $a_2=11.5$~mm. The rigid-bond model thus places the arrest between 9.3 and 11.5~mm; losses decide where. These lengths are sensitive to the bond: with the 10~$\mu$m polymer layer of Variation 2, its thickness included, the crack starts at 12.1~N and the range moves to about 8.2 to 10.0~mm. After arrest, growth resumes stably when $\Delta$ is raised far enough.

The strips must survive the test. At the tip each carries a moment $Pa/4$ on a section modulus $bh^2/6$, so its bending stress is
\begin{equation}
\sigma=\frac{3Pa}{2bh^2}=2\sqrt{\frac{EG_c}{h}}\quad\text{at }G=G_c.
\end{equation}
This is 122~MPa at the start and, at static equilibrium, at most 134~MPa during the jump. The bonded section at midspan carries the moment $PL/2$ on a section modulus $2bh^2/3$, so its stress is $3PL/(4bh^2)$. That equals the tip stress at the start, because $a_0=L/2$, and falls as the crack grows towards midspan. With a shorter starting crack, midspan would be the critical section at the start. Once the tip has passed midspan, the cracked strips under the load are critical. When growth resumes there at $G=G_c$, their stress is $3PL/(2bh^2)=2\sqrt{EG_c/h}\,L/r$, which is 144~MPa at $a=11.5$~mm and keeps rising as $r$ shrinks.

\section{Variation 1: a compliant machine}

Suppose that the controlled displacement includes the stretch of a load frame with compliance $C_r$ in series with the bar. How does the threshold move?

Now $P=\Delta/(C+C_r)$, while $G=P^2(dC/da)/(2b)$ is unchanged. In the stability calculation $S$ becomes $2L^3+DC_r+3a^3$, and $S-9a^3=0$ gives
\begin{equation}
a_*^3=\frac{2L^3+DC_r}{6}.
\label{rig}
\end{equation}
The threshold reaches midspan when $DC_r=4L^3$, that is, $C_r=L^3/(2Ebh^3)$, twice the compliance of the uncracked bar. A softer frame leaves no stable range before midspan, in line with the fixed-load result. For the GaN bar this limit is $5.2~\mu$m/N. A chosen frame compliance of $0.2~\mu$m/N moves the threshold from 6.93 to 7.11~mm.

Shear deflection of the strips acts in the same way. The shear force $P/2$ acts on the total area $2bh$ whether or not the strips are bonded, so with the factor $6/5$ for a rectangular section and strip shear modulus $\mu_s$ the added compliance is
\begin{equation}
C_s=\frac65\,\frac{(1/2)^2\,2L}{2bh\mu_s}=\frac{3L}{10\,bh\mu_s},
\end{equation}
independent of $a$. With $\mu_s=120$~GPa (rough) it is $0.0125~\mu$m/N and by itself raises the threshold by only 0.01~mm. Shear strain of the strips near the crack tip is a separate effect. It acts like a compliant bond, treated in Variation 2, and lowers the threshold.

\section{Variation 2: a compliant bond}

Let the bond be an elastic layer of thickness $t$ and shear modulus $\mu_a$, with shear stress $ks$, where $k=\mu_a/t$ and $s$ is the slip of the lower strip relative to the upper. How does the threshold move if the layer is fairly stiff?

In the bonded part the lower strip carries a tension $N$ and the upper an equal compression. The lever arm between them is taken as $h$, which neglects $t$ beside $h$. Their couple $Nh$ relieves bending, so the curvature is $\kappa=6(M-Nh)/(Ebh^3)$. Subtracting the strains of the two facing surfaces, and balancing forces on the lower strip, gives
\begin{equation}
\frac{ds}{dx}=\frac{2N}{Ebh}-h\kappa=\frac{8}{Ebh}\left(N-\frac{3M}{4h}\right),\qquad \frac{dN}{dx}=bks.
\end{equation}
Together these are
\begin{equation}
\ell^2\frac{d^2N}{dx^2}=N-\frac{3M}{4h},\qquad \ell=\sqrt{\frac{Eht}{8\mu_a}}.
\end{equation}
At the tip $N=0$. If $L-a\gg\ell$, the solution near the tip is
\begin{equation}
N=\frac{3P}{8h}\left[x-a\,e^{-(x-a)/\ell}\right],\qquad \left.\frac{dN}{dx}\right|_{a}=\frac{3P(a+\ell)}{8h\ell}.
\end{equation}
Cutting the layer at the tip releases its stored energy per area, $G=ks^2/2$. With $s=(dN/dx)/(bk)$ and $k=Eh/(8\ell^2)$,
\begin{equation}
G=\frac{4\ell^2}{Eb^2h}\left(\frac{dN}{dx}\right)^2=\frac{9P^2(a+\ell)^2}{16Eb^2h^3}.
\end{equation}
The crack acts as if it were longer by $\ell$. By (\ref{Gdef}), $dC/da=9(a+\ell)^2/D$, so $DC=K+3(a+\ell)^3$ and the threshold obeys $6(a_*+\ell)^3=K$.

The constant $K$ follows from $\Delta=\int\kappa\,(M/P)\,dx$. The exponential at the tip adds $9a^2\ell+9a\ell^2=3(a+\ell)^3-3a^3-3\ell^3$ to $DC$. The kink of $M$ under the load adds $-(3P\ell/8h)\,e^{-|x-L|/\ell}$ to $N$, and hence $18L\ell^2-18\ell^3$ to $DC$. Thus
\begin{equation}
K=2L^3+18L\ell^2-21\ell^3.
\end{equation}
For $t=10~\mu$m and $\mu_a=1$~GPa (rough), $\ell=0.39$~mm and $a_*=6.58$~mm; the finite-element model, which also neglects the layer thickness, agrees to 0.01~mm. The true lever arm $h+t$ stiffens the bonded section by about 4\% and lowers this threshold by about 0.1~mm, to 6.47~mm. If heat softens the polymer tenfold, $\ell=1.22$~mm. The tip and load regions are then no longer well separated, and the finite-element value, 5.84~mm, replaces the formula; with the lever arm $h+t$ it is about 5.76~mm.

\subsection*{The model beside a real bonded chip}

With the values chosen here, including a frame compliance of $0.2~\mu$m/N, the hot layer matters most: it lowers the threshold by about 16\%. With the cool layer, frame compliance and shear deflection $C_s$ together, the threshold is 6.76~mm, since the first shift opposes the others. Strip shear near the tip can be estimated from the extra shear stress that the bond stress $\tau$ causes in each strip. The shear force in a strip stays at $P/4$, so this extra stress has no resultant over the height. With $\zeta$ running from 0 at the free face to 1 at the bond, a simple profile that meets these conditions is $\tau(3\zeta^2-2\zeta)$. Its energy per unit bond area is $\tau^2h/(15\mu_s)$ in each strip, so the two strips add about $4h/(15\mu_s)$ to $t/\mu_a$. This raises $\ell$ from 0.39 to 0.40~mm and lowers the combined threshold to about 6.74~mm. Both figures neglect the layer thickness, which lowers them by a further 0.1~mm, the second to about 6.65~mm. A shear stress falling linearly to the free face would give the 0.428~mm listed in the output below, but it has a resultant and overstates the effect. Friction raises the threshold. Half of the left reaction, $P/4$, crosses the crack faces, so a friction coefficient $f$ leaves an axial force $fP/4$ in the cracked strips. For a rigid bond this replaces $a$ in (\ref{G}) by $a-2fh/3$. With $f=0.5$, $G$ at the start falls by 5\% at fixed load, and the threshold at fixed displacement becomes 7.03~mm.

A real chip is often bonded to a different material. Unequal thermal expansion then stresses the bond without any applied load, and the crack may open as well as slide. The identical strips here leave out both effects, so the threshold belongs to this bending test and not to a chip in service.

The toughness of 5~J/m$^2$ describes a weak bond. Tough adhesives reach hundreds of J/m$^2$ or more, and because $\sigma\propto\sqrt{G_c}$, thin brittle strips could then break before the bond does. The elastic layer stress at the tip, $\sqrt{2kG_c}=32$~MPa, is also a condition: a polymer that yields below it has a damaged zone that the model omits. A toughness that rises as the crack grows would favour stability, and (\ref{star}) would then no longer mark the boundary. The numerical output below lists the values used.

\section*{Computed results}
\begin{verbatim}
strip modulus (rough): 300 GPa
strip shear modulus (rough): 120 GPa
layer shear modulus, cool (rough): 1.0 GPa
layer shear modulus, hot (rough): 0.1 GPa
toughness (rough): 5.0 J/m^2
strip height: 0.40 mm; width: 5.0 mm
half-span: 10.0 mm; layer thickness: 10 um
starting crack: 5.00 mm
largest compliance error, formula vs elements: 8.8e-05
threshold / half-span, formula: 0.6934
threshold / half-span, elements: 0.6936
threshold crack: 6.934 mm
compliance at start: 3.092 um/N
load at onset: 13.06 N
displacement at onset: 40.40 um
least onset displacement: 36.80 um
G at onset displacement, crack 5.000 mm: 5.000 J/m^2
G at onset displacement, crack 6.000 mm: 5.792 J/m^2
G at onset displacement, crack 6.934 mm: 6.026 J/m^2
G at onset displacement, crack 8.000 mm: 5.774 J/m^2
G at onset displacement, crack 9.315 mm: 5.000 J/m^2
G at onset displacement, crack 10.000 mm: 4.512 J/m^2
crack where G returns to Gc: 9.315 mm
load there: 7.01 N
crack if all surplus energy is reused: 11.472 mm
surplus energy at return of G to Gc: 14.371 uJ
strip stress at onset: 122.5 MPa
largest static strip stress in jump: 134.5 MPa
shear-transfer length, cool: 0.387 mm
same with strip shear added: 0.428 mm
shear-transfer length, hot: 1.225 mm
peak elastic layer shear stress: 31.6 MPa
threshold, cool layer, formula: 6.576 mm
threshold, cool layer, elements: 6.577 mm
threshold, hot layer, elements: 5.837 mm
rig compliance (chosen): 0.20 um/N
threshold with rig compliance: 7.107 mm
rig compliance that removes stability: 5.21 um/N
shear compliance of strips: 0.0125 um/N
threshold with strip shear: 6.945 mm
threshold, cool layer + rig + shear: 6.758 mm
friction coefficient (chosen): 0.5
threshold with friction: 7.034 mm
loss of G by friction at start, fixed load: 5.3 %
onset displacement / half-span: 0.0040
\end{verbatim}
